# Exact Confidence Intervals for the Weibull Slope from Complete Samples

## From twenty breakdown times to an interval

Twenty oxide capacitors are stressed until every one has broken down. The fitted Weibull slope is 3.49, with a 95% confidence interval from 2.25 to 4.62. These limits are 0.645 and 1.323 times the fitted slope, and both multipliers were known before the first capacitor was stressed. They use neither the true slope nor the true time scale. How can the uncertainty of a slope be known without knowing the slope?

## The slope equation

Let $t_1,\dots,t_n$, with $n\ge2$, be independent lifetimes from

$$F(t)=1-\exp[-(t/\eta)^\beta],\qquad t>0. \tag{1}$$

The slope $\beta$ and scale $\eta$ are unknown, and there is no threshold time. The sample is complete: each lifetime is observed. The density is $(\beta/\eta)(t/\eta)^{\beta-1}\exp[-(t/\eta)^\beta]$, so for trial values $b$ and $s$ the log-likelihood is

$$\ell(b,s)=n\ln b-nb\ln s+(b-1)\sum_i\ln t_i-\sum_i(t_i/s)^b. \tag{2}$$

At fixed $b$,

$$\frac{\partial\ell}{\partial\ln s}=b\Big[\sum_i(t_i/s)^b-n\Big].$$

This is positive for small $s$ and negative for large $s$. The maximum therefore lies at $s^b=n^{-1}\sum_i t_i^b$. There the last sum in (2) equals $n$, and

$$\ell_p(b)=n\ln b-n\ln\Big(\frac1n\sum_i t_i^b\Big)+(b-1)\sum_i\ln t_i-n. \tag{3}$$

Write $x_i=\ln t_i$, with mean $\bar x$. Differentiating (3), dividing by $n$ and setting the result to zero gives

$$\frac1b=A(b),\qquad A(b)=\sum_i w_ix_i-\bar x,\qquad w_i=\frac{e^{bx_i}}{\sum_j e^{bx_j}}. \tag{4}$$

This equation has one root. Since $dw_i/db=w_i(x_i-\sum_jw_jx_j)$,

$$\frac{dA}{db}=\sum_iw_ix_i^2-\Big(\sum_iw_ix_i\Big)^2>0. \tag{5}$$

The right side is a weighted variance, positive unless all times are equal, which has probability zero. At $b=0$ the weights are equal and $A=0$. As $b\to\infty$ the weight moves to the longest lifetime and $A\to x_{\max}-\bar x>0$. Hence $1/b-A(b)$ falls strictly from infinity to a negative value. The likelihood (3) rises up to the single root and falls beyond it, so the root is the global maximum. From here on $b$ denotes this estimate.

## Why the parameters cancel

Define $E_i=(t_i/\eta)^\beta$. From (1), $P(E_i>e)=P(t_i>\eta e^{1/\beta})=e^{-e}$, so the $E_i$ are independent unit exponential variables. With $y_i=\ln E_i$,

$$x_i=\ln\eta+y_i/\beta. \tag{6}$$

On a logarithmic time axis $\eta$ shifts the sample and $1/\beta$ stretches it. Let $u=b/\beta$. Then $bx_i=b\ln\eta+uy_i$, and the common factor $e^{b\ln\eta}$ cancels in the weights of (4). In $A$ the shift $\ln\eta$ cancels between the two means:

$$\frac1{u\beta}=\frac1\beta\left(\frac{\sum_ie^{uy_i}y_i}{\sum_ie^{uy_i}}-\bar y\right).$$

Multiplying by $\beta$ and using $e^{uy_i}=E_i^u$,

$$\frac1u=\frac{\sum_iE_i^u\ln E_i}{\sum_iE_i^u}-\frac1n\sum_i\ln E_i. \tag{7}$$

Neither parameter remains. The argument after (5) applies to (7) too, so $u$ is a unique function of the exponential variables, and its distribution depends on $n$ alone. As a numerical case, one set of twelve exponential variables gives $u=1.50451$ from (7). The same set was converted into lifetimes with $(\beta,\eta)=(0.8,\,5\text{ s})$, $(1.5,\,40\text{ s})$ and $(3,\,300\text{ s})$. Direct maximization of (2) over both parameters returned $b/\beta=1.50451$ each time.

The distribution of $u$ has no atoms. If all $y_i$ are multiplied by $c>0$, equation (7) is satisfied by $u/c$, because the weights stay the same and both sides grow by $c$. A shift of all $y_i$ changes nothing. Therefore

$$u=\kappa/R,\qquad R=y_{\max}-y_{\min}, \tag{8}$$

where $\kappa$ depends only on the relative positions of the points within the range. At given relative positions $R$ has a continuous distribution, so any single value of $u$ has probability zero.

## Two and three lifetimes

For $n=2$ place the two logarithms at $\pm d/2$, which is allowed because a shift has no effect. Their mean is zero and their weighted mean is $(d/2)\tanh(ud/2)$. With $z=ud/2$, equation (7) becomes $z\tanh z=1$, whose positive root is $c=1.199679$. Thus $u=2c/d$.

The law of $d=|\ln(E_1/E_2)|$ follows from

$$P(E_1>rE_2)=\int_0^\infty e^{-e}e^{-re}\,de=\frac1{1+r}.$$

Setting $r=e^a$ and counting both orders gives $P(d\ge a)=2/(1+e^a)=1-\tanh(a/2)$. Hence

$$P(u\le x)=P(d\ge2c/x)=1-\tanh(c/x). \tag{9}$$

The 2.5%, 50% and 97.5% quantiles are 0.549, 2.184 and 47.98. Two capacitors that happen to fail almost together imitate a very steep distribution. For large $x$, $P(u>x)\simeq c/x$, and the mean $\int_0^\infty P(u>x)\,dx$ diverges. No constant factor can make the estimated slope correct on average at $n=2$, but the confidence interval remains finite.

For $n=3$ let the ordered logarithms be $a$, $a+vR$ and $a+R$, with $0<v<1$. Each logarithm has density $\exp(y-e^y)$. There are $3!$ orderings, and the change from the two gaps to $(v,R)$ contributes a factor $R$. With $S=1+e^{vR}+e^R$ and $q=e^a$, integration over $a$ gives

$$p(v,R)=6R\,e^{(1+v)R}\int_0^\infty q^2e^{-qS}dq=\frac{12R\,e^{(1+v)R}}{S^3}. \tag{10}$$

By (8), $u\le x$ means $R\ge\kappa(v)/x$, where $\kappa(v)$ is the root of (4) for the logarithms $0,v,1$. Therefore

$$P(u\le x)=\int_0^1dv\int_{\kappa(v)/x}^\infty p(v,R)\,dR. \tag{11}$$

At $x=1.5$ and $3$ the integral gives 0.4928 and 0.8280; 39,999 simulated samples give 0.4932 and 0.8298. For small $R$, (10) tends to $12R/27$, so $P(u>x)$ falls as $x^{-2}$. The mean is now finite, while the variance still diverges.

## Inversion and the table

Let $q_{\rm lo}$ and $q_{\rm hi}$ be the 2.5% and 97.5% quantiles of $u$. Since all quantities are positive,

$$q_{\rm lo}\le\frac b\beta\le q_{\rm hi}\quad\Longleftrightarrow\quad\frac b{q_{\rm hi}}\le\beta\le\frac b{q_{\rm lo}}. \tag{12}$$

The first statement has probability 0.95 whatever the parameters, so the second has too. The random objects are the limits; $\beta$ is fixed. Each sample size needs its own row:

| $n$ | $q_{\rm lo}$ | median | $q_{\rm hi}$ |
|---:|---:|---:|---:|
| 5 | 0.620 | 1.246 | 3.470 |
| 10 | 0.690 | 1.108 | 2.028 |
| 20 | 0.756 | 1.049 | 1.550 |
| 50 | 0.825 | 1.019 | 1.286 |

The medians exceed one, so in these rows the fitted slope is too steep more often than too shallow. Dividing $b$ by the median gives an estimate that is equally likely to lie above or below $\beta$.

These entries come from a finite simulation. Another run of the same size would typically move the upper limit by about 0.03 at $n=5$ and 0.01 at $n=10$, and the other entries by a few units in the third decimal. This seems to make the probability 0.95 only approximate. It stays exact, as an average over tables, if order statistics serve as limits. Sort $M$ simulated ratios and take those of ranks $k_{\rm lo}$ and $k_{\rm hi}$. The ratio $b/\beta$ of the real sample is one more independent draw from the same continuous law. It is equally likely to fall in any of the $M+1$ gaps made by the simulated values, including the two outer ones. With $k=k_{\rm hi}-k_{\rm lo}$ gaps between the limits, the coverage averaged over tables is

$$p=\frac{k}{M+1}. \tag{13}$$

Here $M=39{,}999$, with ranks 1000 and 39,000, so $p=38{,}000/40{,}000=0.95$.

A table, once made, has its own coverage $C$. The distribution function of $u$ maps the simulated values to $M$ uniform points on $(0,1)$, and $C$ is the sum of $k$ adjacent spacings. By the symmetry of the spacings, $C$ is distributed like the $k$-th smallest point, with density proportional to $C^{k-1}(1-C)^{M-k}$. The moments of this beta law give

$$\operatorname{Var}C=\frac{k(k+1)}{(M+1)(M+2)}-\frac{k^2}{(M+1)^2}=\frac{p(1-p)}{M+2}. \tag{14}$$

The last step inserts $k=p(M+1)$. For the present table the standard deviation is 0.0011.

Short tables show the effect more strongly. For $n=2$, where (9) gives the coverage of each table without further sampling, 5000 tables of 39 values were made, with the smallest and largest values as limits. Their mean coverage was 0.9497 and its scatter 0.0350; (13) and (14) give 0.9500 and 0.0340. Percentiles interpolated at position $(M-1)P+1$ for $P=2.5\%$ and $97.5\%$, a common software default, fall at ranks 1.95 and 38.05 and covered only 0.907 on average. The loss depends on the rule: position $(M+1)P$ falls on ranks 1 and 39 and reproduces the order statistics.

Fresh Weibull samples test the full procedure. With 20,000 samples per case, the coverage for $n=5$ was 0.9465 at $\beta=1$, $\eta=1$ s and 0.9509 at $\beta=3$, $\eta=300$ s. For $n=20$ it was 0.9462 and 0.9483. The standard deviation expected from the samples and the table together is 0.0019, so all four lie within about two standard deviations of 0.95.

## Many lifetimes

For large $n$, $u$ is close to one and (7) can be linearized. Define

$$g(v)=\frac1v+\bar y-\frac{\sum_iE_i^v y_i}{\sum_iE_i^v},\qquad g(u)=0. \tag{15}$$

Let angle brackets denote exponential averages, $\gamma$ Euler's constant and $\zeta=\pi^2/6$. Differentiating $\langle E^k\rangle=\Gamma(k+1)$ with respect to $k$ gives, for $k=0,1,2$,

$$\langle E^ky\rangle=-\gamma,\quad1-\gamma,\quad3-2\gamma,$$

$$\langle E^ky^2\rangle=\zeta+\gamma^2,\quad\zeta-2\gamma+\gamma^2,\quad2\zeta+2-6\gamma+2\gamma^2. \tag{16}$$

The derivative of (15) at $v=1$ is minus one minus the variance of $y$ with weights $E$. For large $n$,

$$-g'(1)\to1+\langle Ey^2\rangle-\langle Ey\rangle^2=1+(\zeta-2\gamma+\gamma^2)-(1-\gamma)^2=\zeta. \tag{17}$$

In $g(1)$ the ratio of sums is close to $m=1-\gamma$. Its deviation is, to first order, the sample mean of $Ey-mE$, because the mean of $E$ tends to one. Therefore

$$g(1)\simeq\frac1n\sum_ih_i,\qquad h=(1-E)y+\gamma+(1-\gamma)E. \tag{18}$$

From (16), $\langle h\rangle=-\gamma-(1-\gamma)+\gamma+(1-\gamma)=0$. The square has three parts:

$$\begin{aligned}
\langle(1-E)^2y^2\rangle&=\zeta+2-2\gamma+\gamma^2,\\
2\langle(1-E)y[\gamma+(1-\gamma)E]\rangle&=-4+4\gamma-2\gamma^2,\\
\langle[\gamma+(1-\gamma)E]^2\rangle&=2-2\gamma+\gamma^2.
\end{aligned}$$

Their sum is $\langle h^2\rangle=\zeta$. Since $u-1\simeq g(1)/\zeta$, the limiting normal law has

$$n\operatorname{Var}(u)\to\frac{\zeta}{\zeta^2}=\frac6{\pi^2}=0.6079. \tag{19}$$

A simulation of 4000 samples with $n=400$ gives 0.593, which is 2.5% below the limit; the relative sampling error of such a variance is about $\sqrt{2/4000}=2.2\%$. At finite $n$ the value lies above the limit, about 0.64 at $n=100$ and 0.62 at $n=400$, so this run is low by about 4%, just under two sampling errors.

The resulting normal interval is $b(1\pm1.96\sqrt{0.6079/n})$. At $n=5$ its multipliers are 0.317 and 1.683, against 0.288 and 1.613 from the table. At $n=2$ its lower limit is negative, while (9) gives the positive multiplier $1/47.98=0.021$.

## The twenty capacitors

The opening sample was simulated for 5 nm SiO$_2$ at 5.5 V, a nominal field (voltage divided by thickness) of 11 MV/cm, and 398 K. The true values were $\beta=3$ and $\eta=300$ s. The sorted breakdown times in seconds are

150.1, 159.7, 160.2, 175.2, 190.2, 206.3, 210.0, 212.3, 222.3, 232.6,

245.0, 268.6, 279.7, 280.7, 286.0, 326.0, 343.9, 369.6, 406.2, 416.5.

Equation (4) gives $b=3.492$, and the fitted scale is 286 s. From (12),

$$\frac{3.492}{1.550}=2.25\le\beta\le3.492\times1.323=4.62.$$

Another table of the same size would typically move each limit by about 0.01. The median-corrected slope is $3.492/1.049=3.33$. The normal interval runs from 2.30 to 4.69, so at this sample size it differs from the table by about 2% at the lower end and 1% at the upper end.

The width matters when the result is carried to a product. Suppose that a product has $N$ times the test area and fails at its first weak spot, with independent and equal areas. Its survival probability is $\exp[-N(t/\eta)^\beta]$. Setting this to $1-f$ gives the time at which a fraction $f$ has failed:

$$\frac t\eta=\left[\frac{-\ln(1-f)}N\right]^{1/\beta}. \tag{20}$$

For $N=1000$ and $f=10^{-4}$ the bracket is close to $10^{-7}$. The fitted slope gives a factor of $9.9\times10^{-3}$. Because the bracket is below one, the factor rises with $\beta$, and the limits of $\beta$ carry over directly to $7.8\times10^{-4}$ and $3.1\times10^{-2}$. They differ by a factor of 39. This is a 95% interval for the factor, not for the product lifetime, since $\eta$ is uncertain as well. It also assumes that (1) holds down to failed fractions near $10^{-7}$ per test area, which twenty lifetimes cannot test.

## Stopped tests and real oxides

Completeness is essential to this table. If the test stops at a fixed time $\tau$, the transformed stopping point is $(\tau/\eta)^\beta$, which brings the parameters back. With $\tau=0.8\eta$, the expected failed fraction is $1-e^{-0.8}=0.55$ for $\beta=1$, but $1-e^{-0.512}=0.40$ for $\beta=3$. For $n=20$ the likelihood was refitted with survivors included as survivors, omitting samples without a failure. The 97.5% quantile of $b/\beta$ became about 1.9 and 2.3 respectively, instead of 1.55. The complete-sample table then covered the true slope in only 78% and 70% of cases. A test stopped at the $r$-th failure is different: its stopping point transforms to the $r$-th smallest $E_i$, so the parameters still cancel, but each pair $(n,r)$ needs its own table.

The example's slope, scale, field and temperature are assumed values for an accelerated test, not measurements. Real capacitors do not share one $\eta$. Assume that $\ln\eta$ falls by 2.5 per MV/cm and that thickness has a standard deviation of 0.02 nm. At fixed voltage the relative field spread equals the relative thickness spread, so $\ln\eta$ has standard deviation $2.5\times11\times0.02/5=0.11$. In simulation this lowers the median slope by 5.6% and the coverage from 0.948 to 0.930.

The sign and size of the shift follow from (15). A normal spread $\sigma$ in $\ln\eta$ adds to $y$ an independent variable $\delta$ of variance $V=(\beta\sigma)^2$. The plain mean of $y$ is unchanged, but the weighted mean rises by $\langle\delta e^\delta\rangle/\langle e^\delta\rangle=V$. Thus $g(1)$ falls by $V$, and to first order $u$ falls by $6V/\pi^2$. For $\beta\sigma=0.33$ this is 6.6%, near the simulated 5.6%. A temperature spread of 0.5 K with an activation energy of 0.7 eV gives $\sigma=0.026$ and a predicted fall of about 0.4%, as in the simulation. Polling the current once per second, with each breakdown logged at the end of its interval, raises the median slope by 0.2%; logging the midpoint of the interval removes the shift almost entirely.

Defects do more damage to the interval. Let each capacitor have a 1% chance of a defect that shortens its life a hundredfold. A sample of twenty then contains at least one with probability $1-0.99^{20}=0.18$. The median slope falls by 5.0%, less than for the thickness spread, yet coverage drops to 0.82. Samples without a defect still follow the ideal law, so the loss comes from the remaining 18%, of which only about a quarter are covered. Of the four effects, with these assumed sizes, this mixture of two populations harms the interval most. Equation (12) holds for one Weibull population; a table with more simulated values cannot repair a sample drawn from two. The numerical output follows.

## Table of computed values

```
Pivot equation, one sample of 12: u = 1.50451
  direct fit, beta=0.8, eta=5 s: b/beta = 1.50451
  direct fit, beta=1.5, eta=40 s: b/beta = 1.50451
  direct fit, beta=3.0, eta=300 s: b/beta = 1.50451
Table: M = 39999, ranks 1000 and 39000, level 0.950
  n    q_lo   median    q_hi    mean   1/q_hi  1/q_lo
  5   0.620   1.246   3.470   1.447   0.288   1.613
 10   0.690   1.108   2.028   1.172   0.493   1.449
 20   0.756   1.049   1.550   1.076   0.645   1.323
 50   0.825   1.019   1.286   1.028   0.777   1.212
n=2: c = 1.199679; exact 2.5%, 50%, 97.5% quantiles: 0.5491, 2.1840, 47.977
n=3: P(u <= 1.5) integral 0.4928, simulation 0.4932
n=3: P(u <= 3.0) integral 0.8280, simulation 0.8298
Coverage n=5, beta=1, eta=1 s: 0.9465
Coverage n=5, beta=3, eta=300 s: 0.9509
Coverage n=20, beta=1, eta=1 s: 0.9462
Coverage n=20, beta=3, eta=300 s: 0.9483
Short table M=39: mean coverage 0.9497, theory 0.9500
  scatter 0.0350, theory 0.0340; interpolated percentiles cover 0.9069
Coverage scatter of the main table: 0.00109
Score variance 1.64493, equation slope 1.64493
n Var(u): 0.5930 at n=400, limit 0.6079
Stop at 0.8 eta, n=20, beta=1: 97.5% quantile 1.934, table covers 0.783
Stop at 0.8 eta, n=20, beta=3: 97.5% quantile 2.300, table covers 0.696
Example: 5.0 nm SiO2, 5.5 V, 11.0 MV/cm, 398 K, n=20
  simulated with beta=3.0, eta=300 s; times in s:
  150.1 159.7 160.2 175.2 190.2 206.3 210.0 212.3 222.3 232.6
  245.0 268.6 279.7 280.7 286.0 326.0 343.9 369.6 406.2 416.5
  slope b = 3.492, scale = 286.0 s, median-corrected slope = 3.327
  95% interval for beta: 2.253 to 4.621
  normal interval: 2.299 to 4.685
  area ratio 1000, failure fraction 1e-04
  lifetime factor 9.89e-03, interval 7.82e-04 to 3.06e-02
Inputs: 2.5 per MV/cm, thickness sd 0.02 nm, 0.7 eV, temperature sd 0.5 K
  polling 1 s, defect fraction 0.01, defect lifetime factor 0.01
  sd of ln(eta): thickness 0.1100, temperature 0.0256
  ideal: coverage 0.9481, median slope shift +0.00 %
  thickness: coverage 0.9303, median slope shift -5.56 %
  temperature: coverage 0.9473, median slope shift -0.37 %
  polling: coverage 0.9482, median slope shift +0.20 %
  defects: coverage 0.8215, median slope shift -5.02 %
  chance of a defective capacitor among 20: 0.182
```
